# Donor unbinding in a single-valley Thomas–Fermi electron gas: a program that tests the result

```python
# Result under test: a donor screened by a single-valley Thomas-Fermi gas
# loses its bound state at n^(1/3) a = (pi/4) (q_c a)^2 / (3 pi^2)^(1/3),
# about 0.36, where q_c a = 1.19 is the Yukawa binding threshold.
# n: electron density; a: effective Bohr radius; q: inverse screening length.
# Scaled units: length a, energy R (effective rydberg), so e^2/eps = 2.
# kf: Fermi wave number. "Strength" is the largest inverse eigenvalue of
# -u'' = lambda * attraction * u; a bound state needs strength > 1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, spherical_jn

PI = np.pi
KF_FACTOR = (3 * PI**2) ** (1 / 3)


def density_parameter(q):
    """n^(1/3) a at which the Thomas-Fermi wave number equals q."""
    return PI * q**2 / (4 * KF_FACTOR)


# ---------- Yukawa threshold by direct integration at zero energy ----------
def final_slope(lam):
    x0 = 1e-6
    sol = solve_ivp(lambda x, y: [y[1], -lam * np.exp(-x) / x * y[0]],
                    (x0, 40), [x0 - lam * x0**2 / 2, 1 - lam * x0],
                    rtol=1e-10, atol=1e-13)
    return sol.y[1, -1]


lam_c = brentq(final_slope, 1.4, 2.0, xtol=1e-10)
q_c = 2 / lam_c

# ---------- one-parameter trial function and two-sided bounds ----------
trial = minimize_scalar(
    lambda b: b / (2 * np.log((1 + b)**2 / (1 + 2 * b))),
    bounds=(0.5, 4), method="bounded", options={"xatol": 1e-9})
q_trial = 2 / trial.fun
b_test = 1.5
num = quad(lambda x: (b_test * np.exp(-b_test * x))**2, 0, 60)[0]
den = quad(lambda x: np.exp(-x) * (1 - np.exp(-b_test * x))**2 / x,
           0, 60)[0]
assert abs(num / den
           - b_test / (2 * np.log((1 + b_test)**2 / (1 + 2 * b_test)))) < 1e-7

rates = 0.2 * 2.0 ** np.arange(10)
ra, rb = np.meshgrid(rates, rates, indexing="ij")
stiff = ra * rb / (ra + rb)
weight = np.log1p(ra * rb / (1 + ra + rb))
ritz = eigh(weight, stiff, eigvals_only=True)[::-1]
# double integral of w(x) w(y) min(x,y)^2, done numerically
trace_sq = quad(lambda y: 2 * np.exp(-y) / y
                * quad(lambda x: x * np.exp(-x), 0, y)[0], 0, 50)[0]
assert abs(trace_sq - (2 * np.log(2) - 1)) < 1e-7
q_low = 2 * ritz[0]
q_high = 2 * np.sqrt(2 * np.log(2) - 1 - np.sum(ritz[1:]**2))
assert q_trial <= q_c + 1e-6 and q_low <= q_c + 1e-6 <= q_high + 2e-6
assert q_high - q_low < 0.005 and q_c - q_trial < 0.002


# ---------- bound-state energies on either side of the threshold ----------
def yukawa_ground(q):
    al = 0.02 * 1.8 ** np.arange(12)
    s = al[:, None] + al[None, :]
    overlap = 2 / s**3
    ham = 2 * np.outer(al, al) / s**3 - 2 / (s + q)**2
    return eigh(ham, overlap, eigvals_only=True)[0]


def outer_mismatch(kappa, q):
    r0 = 1e-6
    sol = solve_ivp(lambda r, y: [y[1],
                                  (kappa**2 - 2 * np.exp(-q * r) / r) * y[0]],
                    (r0, 16), [r0 - r0**2, 1 - 2 * r0],
                    rtol=1e-10, atol=1e-13)
    return sol.y[1, -1] + kappa * sol.y[0, -1]


assert abs(yukawa_ground(0.0) + 1) < 1e-4
kappa_one = brentq(outer_mismatch, 0.05, 0.5, args=(1.0,))
bind_one = kappa_one**2
assert abs(yukawa_ground(1.0) + bind_one) < 2e-4
assert yukawa_ground(1.15) < 0 < yukawa_ground(1.25)

# ---------- screening law from the microscopic response ----------
x_c = density_parameter(q_c)
x_one = density_parameter(1.0)
kf_c = KF_FACTOR * x_c


def lindhard(y):
    return 0.5 + (1 - y**2) / (4 * y) * np.log(np.abs((1 + y) / (1 - y)))


def response(k, kf):
    """Static density response by integration over the Fermi sphere."""
    def f(p):
        return p * np.log(abs((k + 2 * p) / (k - 2 * p)))
    cuts = [0, k / 2, kf] if k / 2 < kf else [0, kf]
    total = sum(quad(f, lo, hi, limit=200)[0]
                for lo, hi in zip(cuts[:-1], cuts[1:]))
    return total / (2 * PI**2 * k)


for ratio in (0.3, 1.1, 3.0):
    direct = response(ratio * kf_c, kf_c) / (kf_c / (2 * PI**2))
    assert abs(direct - lindhard(ratio / 2)) < 1e-6
q_micro = np.sqrt(8 * PI * response(0.02 * kf_c, kf_c))
assert abs(q_micro - q_c) < 1e-3
for r in (0.5, 2.0):
    wave = quad(lambda k: k / (k**2 + q_c**2), 0, np.inf,
                weight="sin", wvar=r)[0]
    assert abs(2 / PI * wave - np.exp(-q_c * r)) < 1e-5

# ---------- strength in momentum space, with or without Lindhard ----------
basis = 0.1 * 2.0 ** np.arange(10)
ba, bb = np.meshgrid(basis, basis, indexing="ij")
basis_stiff = ba * bb / (ba + bb)
nodes, node_w = np.polynomial.legendre.leggauss(240)
t, tw = (nodes + 1) / 2, node_w / 2


def strength_k(x, use_lindhard):
    kf = KF_FACTOR * x
    k = np.concatenate([2 * kf * t, 2 * kf / t])
    w = np.concatenate([2 * kf * tw, 2 * kf * tw / t**2])
    shape = lindhard(k / (2 * kf)) if use_lindhard else 1.0
    # far above 2 kf the closed form loses digits; use its leading tail
    if use_lindhard:
        y = k / (2 * kf)
        shape = np.where(y > 100, 1 / (3 * y**2), shape)
    g = 4 / PI * w * k / (k**2 + 4 * kf / PI * shape)
    kk = k[:, None, None]
    bracket = (PI / 2 - np.arctan(kk / ba) - np.arctan(kk / bb)
               + np.arctan(kk / (ba + bb)))
    mat = np.tensordot(g, bracket, axes=(0, 0))
    return eigh(mat, basis_stiff, eigvals_only=True)[-1]


assert abs(strength_k(x_c, False) - 1) < 5e-4
x_lind = brentq(lambda x: strength_k(x, True) - 1, 0.2, 1.2, xtol=1e-7)


# ---------- nonlinear Thomas-Fermi screening, with r = s^2 ----------
def nonlinear_cloud(x, charge):
    kf = KF_FACTOR * x
    q = np.sqrt(4 * kf / PI)
    s = np.linspace(0, np.sqrt(25 / q), 300)

    def rhs(s, y):
        local = np.maximum(kf**2 * s**2 + y[0], 0)
        return np.vstack([2 * s * y[1],
                          16 / (3 * PI) * (local**1.5 - kf**3 * s**3)])
    guess = 2 * charge * np.exp(-q * s**2)
    sol = solve_bvp(rhs, lambda l, r: np.array([l[0] - 2 * charge, r[0]]),
                    s, np.vstack([guess, -q * guess]), tol=1e-6,
                    max_nodes=20000)
    assert sol.success
    return sol.sol, s[-1], q


def strength_nonlinear(x):
    cloud, s_end, _ = nonlinear_cloud(x, 1.0)
    s, w = s_end * t, s_end * tw
    u = 1 - np.exp(-np.outer(basis, s**2))
    mat = (u * (2 * w * cloud(s)[0] / s)) @ u.T
    return eigh(mat, basis_stiff, eigvals_only=True)[-1]


cloud, s_end, q_weak = nonlinear_cloud(x_c, 0.01)
s_probe = np.linspace(0, 2, 30)
weak_error = np.max(np.abs(cloud(s_probe)[0] / 0.02
                           - np.exp(-q_weak * s_probe**2)))
assert weak_error < 0.01
nonlin = {x: strength_nonlinear(x) for x in (0.10, x_one, x_c)}


# ---------- Fermi-Dirac screening and number of valleys ----------
def fermi_integral(power, mu, temp):
    top = np.sqrt(max(mu, 0) + 40 * temp)
    pts = [np.sqrt(mu)] if mu > 0 else None
    return quad(lambda k: k**power * expit((mu - k**2) / temp), 0, top,
                points=pts, limit=300)[0]


def thermal_threshold(temp, valleys=1):
    def excess(mu):
        return 4 * valleys / PI * fermi_integral(0, mu, temp) - q_c**2
    mu = brentq(excess, -30 * temp, 5 + 5 * temp, xtol=1e-10)
    return (valleys * fermi_integral(2, mu, temp) / PI**2) ** (1 / 3)


slope = (fermi_integral(2, 1.01, 0.5) - fermi_integral(2, 0.99, 0.5)) / 0.02
assert abs(slope - fermi_integral(0, 1.0, 0.5) / 2) < 1e-4
assert abs(thermal_threshold(5e-4) - x_c) < 1e-3
x_six = thermal_threshold(5e-4, 6)
assert abs(x_six / x_c - 6 ** (-2 / 3)) < 1e-3

# ---------- exchange in the long-wave compressibility ----------
hole = quad(lambda x: spherical_jn(1, x)**2 / x, 1e-9, 300, limit=1000)[0]
exchange_per_kf = -6 / PI * hole       # exchange energy per electron / kf


def stiffness_ratio(kf):
    return 1 + (4 / 3) * exchange_per_kf / (2 * kf)


assert abs(stiffness_ratio(kf_c) - (1 - 1 / (PI * kf_c))) < 1e-4
lowest = minimize_scalar(lambda k: np.sqrt(4 * k / PI / stiffness_ratio(k)),
                         bounds=(0.35, 3), method="bounded")
assert abs(lowest.fun - 4 / PI) < 1e-3 and lowest.fun > q_c

# ---------- example in laboratory units ----------
mass, eps, gap_ev = 0.07, 13.0, 1.4
a_nm = sc.physical_constants["Bohr radius"][0] * 1e9 * eps / mass
ryd = sc.physical_constants["Rydberg constant times hc in eV"][0]
r_mev = ryd * 1e3 * mass / eps**2
kb_mev = sc.k / sc.e * 1e3


def per_cm3(x):
    return (x / a_nm)**3 * 1e21


ef_mev = kf_c**2 * r_mev
kf_si = (3 * PI**2 * per_cm3(x_c) * 1e6) ** (1 / 3)
dos_si = mass * sc.m_e * kf_si / (PI * sc.hbar)**2
length_si = np.sqrt(eps * sc.epsilon_0 / (sc.e**2 * dos_si)) * 1e9
assert abs(length_si / (a_nm / q_c) - 1) < 1e-5

print("YUKAWA THRESHOLD")
print(f"critical lambda = {lam_c:.5f}")
print(f"critical q a, direct integration = {q_c:.5f}")
print(f"best trial beta = {trial.x:.3f}, lambda bound = {trial.fun:.5f}")
print(f"lower bound on critical q a, one trial function = {q_trial:.5f}")
print(f"lower bound, ten functions = {q_low:.5f}")
print(f"upper bound, trace and Ritz values = {q_high:.5f}")
print(f"sum of squared inverse eigenvalues = {trace_sq:.6f}")
print("UNBINDING DENSITY, n^(1/3) a")
print(f"(3 pi^2)^(1/3) = {KF_FACTOR:.5f}")
print(f"with critical q a = {x_c:.4f}")
print(f"with q a = 1 = {x_one:.4f}")
print(f"density ratio of the two = {(x_c / x_one)**3:.3f}")
print(f"six isotropic valleys, formal Thomas-Fermi value (q >> k_F, outside its range) = {x_six:.4f}")
print(f"k_F a at threshold = {kf_c:.4f}")
print(f"binding energy at q a = 1: {bind_one:.5f} R")
print(f"decay length at q a = 1: {1 / kappa_one:.2f} a")
print(f"donor spacing at q a = 1: {1 / x_one:.2f} a")
print("EXAMPLE")
print(f"mass = {mass} m_e, permittivity = {eps}, gap = {gap_ev} eV")
print(f"a = {a_nm:.3f} nm, R = {r_mev:.3f} meV")
print(f"threshold density = {per_cm3(x_c):.3e} cm^-3")
print(f"density for q a = 1: {per_cm3(x_one):.3e} cm^-3")
print(f"donor spacing at threshold = {a_nm / x_c:.2f} nm")
print(f"screening length at threshold = {length_si:.2f} nm")
print(f"Fermi energy = {ef_mev:.3f} meV")
print(f"Fermi temperature = {ef_mev / kb_mev:.1f} K")
print(f"binding energy at q a = 1: {bind_one * r_mev:.4f} meV")
print("NEGLECTED EFFECTS")
print(f"Lindhard threshold n^(1/3) a = {x_lind:.4f}")
print(f"Lindhard threshold density = {per_cm3(x_lind):.3e} cm^-3")
for x, value in nonlin.items():
    print(f"nonlinear strength at n^(1/3) a = {x:.4f}: {value:.4f}")
print(f"weak-charge deviation from Yukawa = {weak_error:.5f}")
print(f"exchange stiffness ratio at threshold = {stiffness_ratio(kf_c):.4f}")
print(f"lowest q a with exchange = {lowest.fun:.4f}")
for kelvin in (4, 77, 300):
    temp = kb_mev * kelvin / r_mev
    x_t = thermal_threshold(temp)
    print(f"{kelvin} K: kT/R = {temp:.3f}, n^(1/3) a = {x_t:.4f}, "
          f"n = {per_cm3(x_t):.3e} cm^-3")
print(f"Fermi energy / gap = {ef_mev / (gap_ev * 1e3):.5f}")
print("checks complete")
```

Running it gives:

```
YUKAWA THRESHOLD
critical lambda = 1.67981
critical q a, direct integration = 1.19061
best trial beta = 1.535, lambda bound = 1.68037
lower bound on critical q a, one trial function = 1.19021
lower bound, ten functions = 1.19061
upper bound, trace and Ritz values = 1.19131
sum of squared inverse eigenvalues = 0.386294
UNBINDING DENSITY, n^(1/3) a
(3 pi^2)^(1/3) = 3.09367
with critical q a = 0.3599
with q a = 1 = 0.2539
density ratio of the two = 2.849
six isotropic valleys, formal Thomas-Fermi value (q >> k_F, outside its range) = 0.1090
k_F a at threshold = 1.1133
binding energy at q a = 1: 0.02057 R
decay length at q a = 1: 6.97 a
donor spacing at q a = 1: 3.94 a
EXAMPLE
mass = 0.07 m_e, permittivity = 13.0, gap = 1.4 eV
a = 9.828 nm, R = 5.635 meV
threshold density = 4.911e+16 cm^-3
density for q a = 1: 1.724e+16 cm^-3
donor spacing at threshold = 27.31 nm
screening length at threshold = 8.25 nm
Fermi energy = 6.985 meV
Fermi temperature = 81.1 K
binding energy at q a = 1: 0.1159 meV
NEGLECTED EFFECTS
Lindhard threshold n^(1/3) a = 0.3978
Lindhard threshold density = 6.631e+16 cm^-3
nonlinear strength at n^(1/3) a = 0.1000: 1.2922
nonlinear strength at n^(1/3) a = 0.2539: 1.0033
nonlinear strength at n^(1/3) a = 0.3599: 0.8873
weak-charge deviation from Yukawa = 0.00116
exchange stiffness ratio at threshold = 0.7141
lowest q a with exchange = 1.2732
4 K: kT/R = 0.061, n^(1/3) a = 0.3606, n = 4.940e+16 cm^-3
77 K: kT/R = 1.177, n^(1/3) a = 0.4773, n = 1.146e+17 cm^-3
300 K: kT/R = 4.587, n^(1/3) a = 0.6874, n = 3.421e+17 cm^-3
Fermi energy / gap = 0.00499
checks complete
```
